# Fixed-Voltage Electrodes in a Fully Periodic Cell with a Finite Field: verification in Python

```python
"""Constant-voltage electrodes in a fully periodic cell with a finite field.

Result under test: electrodes at voltage V (right minus left) in a cell of
length L are reproduced by 3D-periodic electrostatics plus a uniform field
E = -V/L, all metal atoms forming ONE conductor joined through the boundary.
The reference is the same capacitor with periodicity in x and y only.
Symbols: q charges (e), M dipole along z (e nm), A area, L cell length,
D field behind the electrodes, KE = e/(4 pi eps0) in V nm.
Every charge is a Gaussian proportional to exp(-ETA^2 r^2).
Units: nm, V, e, eV.
"""
import numpy as np
from scipy import constants as sc
from scipy.integrate import cumulative_trapezoid, trapezoid
from scipy.special import erf, erfc, erfcx

KE = sc.e / (4 * np.pi * sc.epsilon_0) * 1e9
LATTICE = 0.408                  # rough gold lattice constant
SPACING = LATTICE / 2            # distance of (100) layers
SURF = LATTICE / np.sqrt(2)      # neighbour distance in a layer
SIDE = 3 * SURF
AREA = SIDE**2
ETA = 1 / 0.05
ALPHA = ETA / np.sqrt(2)         # pair interaction is erf(ALPHA r)/r
GAP = 2.4                        # between the two front planes
VOLT = 2.0
# x, y, height above left front plane, charge
IONS = np.array([[0.20, 0.22, 0.45, -0.8], [0.64, 0.66, 0.55, 0.8],
                 [0.25, 0.18, 0.98, 0.8], [0.62, 0.70, 1.02, -0.8],
                 [0.18, 0.24, 1.50, -0.8], [0.68, 0.62, 1.42, 0.8],
                 [0.22, 0.20, 1.86, 0.8], [0.66, 0.64, 1.98, -0.8]])
ION_Q = IONS[:, 3]


def kernel_3d(pos, length, cut=20.0):
    """Interaction matrix (V/e), plane-wave sum without the k=0 term."""
    kmax = ETA * np.sqrt(2 * cut)
    nl = int(kmax * SIDE / (2 * np.pi))
    nz = int(kmax * length / (2 * np.pi))
    g = 2 * np.pi / SIDE * np.arange(-nl, nl + 1)
    h = 2 * np.pi / length * np.arange(nz + 1)
    k = np.array([c.ravel() for c in np.meshgrid(g, g, h, indexing="ij")])
    k2 = (k**2).sum(axis=0)
    keep = (k2 > 1e-9) & (k2 <= kmax**2)
    k, k2 = k[:, keep], k2[keep]
    weight = 4 * np.pi * KE / (AREA * length) * np.exp(-k2 / (2 * ETA**2)) / k2
    weight = weight * np.where(k[2] > 0, 2.0, 1.0)
    phase = pos @ k
    c = np.cos(phase) * np.sqrt(weight)
    s = np.sin(phase) * np.sqrt(weight)
    return c @ c.T + s @ s.T


def kernel_2d(pos, cut=20.0):
    """Interaction matrix (V/e), periodic in x and y only."""
    diff = pos[:, None, :] - pos[None, :, :]
    dx, dy, dz = diff[..., 0], diff[..., 1], np.abs(diff[..., 2])
    gauss = np.exp(-(ALPHA * dz)**2)
    total = -2 * np.pi * (dz * erf(ALPHA * dz)
                          + gauss / (ALPHA * np.sqrt(np.pi)))
    gmax = ETA * np.sqrt(2 * cut)
    n = int(gmax * SIDE / (2 * np.pi))
    for i in range(-n, n + 1):
        for j in range(0, n + 1):
            if j == 0 and i <= 0:
                continue
            gx, gy = 2 * np.pi * i / SIDE, 2 * np.pi * j / SIDE
            g = np.hypot(gx, gy)
            if g > gmax:
                continue
            a = g / (2 * ALPHA)
            prof = erfcx(a + ALPHA * dz) * np.exp(-a * a) * gauss
            prof += np.exp(-g * dz) * erfc(a - ALPHA * dz)
            total += 2 * np.pi / g * prof * np.cos(gx * dx + gy * dy)
    return KE / AREA * total


def build(layers, back_gap, ions=IONS):
    """Positions (metal first), mask of right-electrode atoms, length."""
    front = back_gap / 2 + (layers - 1) * SPACING
    length = 2 * front + GAP
    atoms, right = [], []
    for is_right in (0, 1):
        for m in range(layers):
            if is_right:
                z, parity = front + GAP + m * SPACING, m % 2
            else:
                z, parity = back_gap / 2 + m * SPACING, (layers + m) % 2
            for i in range(3):
                for j in range(3):
                    atoms.append([(i + parity / 2) * SURF,
                                  (j + parity / 2) * SURF, z])
                    right.append(is_right)
    liquid = ions[:, :3] + np.array([0.0, 0.0, front])
    return np.vstack([atoms, liquid]), np.array(right, float), length


def equilibrate(kernel, target, ion_q=ION_Q):
    """Metal charges with potential = target + common constant, neutral."""
    n = len(target)
    mat = np.ones((n + 1, n + 1))
    mat[:n, :n] = kernel[:n, :n]
    mat[n, n] = 0.0
    rhs = np.append(target - kernel[:n, n:] @ ion_q, -ion_q.sum())
    return np.concatenate([np.linalg.solve(mat, rhs)[:n], ion_q])


def slab_solution(pos, right, volt=VOLT):
    kernel = kernel_2d(pos)
    q = equilibrate(kernel, volt * right)
    charge = q[:len(right)] @ right
    return q, charge, 0.5 * q @ kernel @ q - volt * charge, kernel


def field_solution(pos, right, length, volt=VOLT, cut=20.0):
    """One conductor in a field; right atoms are moved by -length."""
    kernel = kernel_3d(pos, length, cut)
    field = -volt / length
    z_joined = pos[:, 2].copy()
    z_joined[:len(right)] -= length * right
    q = equilibrate(kernel, field * z_joined[:len(right)])
    energy = 0.5 * q @ kernel @ q - field * (q @ z_joined)
    return q, q[:len(right)] @ right, energy


def planar_field(pos, q, length, mean_field):
    """Laterally averaged field by numerical integration of Gauss's law."""
    z = np.linspace(0, length, 6001)
    rho = np.zeros_like(z)
    for shift in (-length, 0.0, length):
        for zi, qi in zip(pos[:, 2], q):
            rho += qi * np.exp(-(ETA * (z - zi - shift))**2)
    rho *= ETA / np.sqrt(np.pi) / AREA
    f = 4 * np.pi * KE * cumulative_trapezoid(rho, z, initial=0.0)
    return z, f + mean_field - trapezoid(f, z) / length


# --- slab kernel against an explicit sum over lateral images
rng = np.random.default_rng(3)
few = rng.random((5, 3)) * np.array([SIDE, SIDE, 1.0])
few_q = rng.normal(size=5)
few_q -= few_q.mean()


def image_energy(n):
    t = SIDE * np.arange(-n, n + 1)
    tx, ty = np.meshgrid(t, t)
    energy = 0.0
    for i in range(5):
        for j in range(5):
            d = few[i] - few[j]
            r = np.sqrt((d[0] + tx)**2 + (d[1] + ty)**2 + d[2]**2)
            r = np.maximum(r, 1e-9)
            energy += 0.5 * KE * few_q[i] * few_q[j] * np.sum(erf(ALPHA * r) / r)
    return energy


h1, h2 = 1 / 30.5, 1 / 60.5      # the cut-off error is linear in these
direct = (image_energy(60) * h1 - image_energy(30) * h2) / (h1 - h2)
by_kernel = 0.5 * few_q @ kernel_2d(few) @ few_q
assert abs(direct - by_kernel) < 1e-4

# --- energy identity for arbitrary neutral charges, wide back gap
pos, right, length = build(1, 3.0)
trial = rng.normal(size=len(pos)) * 0.3
trial -= trial.mean()
u3 = 0.5 * trial @ kernel_3d(pos, length) @ trial
u2 = 0.5 * trial @ kernel_2d(pos) @ trial
shift_formula = -2 * np.pi * KE * (trial @ pos[:, 2])**2 / (AREA * length)
assert abs(u3 - u2 - shift_formula) < 1e-6

# --- field behind thin electrodes: formula against full solutions
back = 2.0
pos, right, len_thin = build(1, back)
nm = len(right)
q2, thin_ref, _, k2d = slab_solution(pos, right)
response = equilibrate(k2d, pos[:nm, 2], np.zeros(len(ION_Q)))
width = 4 * np.pi * KE * (response @ pos[:, 2]) / AREA
jump = 4 * np.pi * KE * (q2 @ pos[:, 2]) / AREA
k3d = kernel_3d(pos, len_thin)
thin = {}
for name, field in (("field", -VOLT / len_thin), ("no field", 0.0)):
    q = equilibrate(k3d, VOLT * right + field * pos[:nm, 2])
    d_true = planar_field(pos, q, len_thin, field)[1][0]
    d_dipole = field + 4 * np.pi * KE * (q @ pos[:, 2]) / (AREA * len_thin)
    d_formula = (field * len_thin + jump) / (len_thin - width)
    assert abs(d_true - d_dipole) < 1e-5
    assert abs(d_true - d_formula) < 1e-4
    thin[name] = (q[:nm] @ right, d_true, d_formula)
excess = thin["no field"][0] - thin_ref
excess_plate = AREA * thin["no field"][1] / (4 * np.pi * KE)
assert abs(excess / excess_plate - 1) < 0.05

# --- joined metal: convergence with the number of layers
table = {}
for layers in range(1, 6):
    pos, right, length = build(layers, SPACING)
    q2, c2, w2, _ = slab_solution(pos, right)
    q3, c3, w3 = field_solution(pos, right, length)
    table[layers] = (c2, c3, c3 - c2)
    if layers == 4:
        main = (pos, right, length, q2, c2, w2, q3, c3, w3)
assert abs(table[5][2]) < 1e-3 * abs(table[1][2])
pos, right, length, q2, c2, w2, q3, c3, w3 = main
assert abs(c3 - c2) < 5e-3 * abs(c2)
atom_diff = np.max(np.abs(q3 - q2))

# --- energies differ by a constant, so the work on a moved ion agrees
constant = AREA * VOLT**2 / (8 * np.pi * KE * length)
assert abs(w3 - w2 - constant) < 1e-5
moved = IONS.copy()
moved[4, :3] += [0.05, -0.04, 0.12]
pos_m = build(4, SPACING, moved)[0]
work2 = slab_solution(pos_m, right)[2] - w2
work3 = field_solution(pos_m, right, length)[2] - w3
assert abs(work2) > 1e-3 and abs(work3 - work2) < 1e-5

# --- an ion moved by one cell length: same charges, constant energy step
pos_w = pos.copy()
pos_w[-1, 2] += length
q_w, _, w_w = field_solution(pos_w, right, length)
assert np.max(np.abs(q_w - q3)) < 1e-8
assert abs(w_w - w3 - VOLT * ION_Q[-1]) < 1e-7

# --- voltage between the metal interiors from the integrated field
z, f = planar_field(pos, q3, length, -VOLT / length)
z_in = SPACING                   # midway between the two back layers
potential = -cumulative_trapezoid(f, z, initial=0.0)
recovered = (np.interp(length - z_in, z, potential)
             - np.interp(z_in, z, potential))
assert abs(recovered - VOLT) < 5e-3

# --- charge law for fixed ions
c_zero = field_solution(pos, right, length, volt=0.0)[1]
slope = (c3 - c_zero) / VOLT
d_eff = AREA / (4 * np.pi * KE * slope)
ion_dipole = ION_Q @ IONS[:, 2]
assert abs(d_eff - GAP) < 0.1
assert abs(c_zero + ion_dipole / d_eff) < 1e-3 * abs(c_zero)
cut_shift = field_solution(pos, right, length, cut=10.0)[1] - c3
assert abs(cut_shift) < 1e-4

# --- sizes of neglected effects (rough inputs: 300 K, barrier 4 eV,
#     electronic permittivity 2)
TEMP, BARRIER, EPS_EL = 300.0, 4.0, 2.0
to_uc = sc.e * 1e18 * 100        # e/nm^2 to uC/cm^2
sigma = c3 / AREA * to_uc
sigma_empty = slope * VOLT / AREA * to_uc
near_l = IONS[:, 2].min()
near_r = GAP - IONS[:, 2].max()
sigma_layers = VOLT / (4 * np.pi * KE * (near_l + near_r)) * to_uc
fluct = np.sqrt(sc.k * TEMP * slope * sc.e) / sc.e
k_fermi = (3 * np.pi**2 * 4 / LATTICE**3)**(1 / 3)
bohr = sc.physical_constants["Bohr radius"][0] * 1e9
tf_length = np.sqrt(np.pi * bohr / (4 * k_fermi))
s_bar = (GAP - SPACING) * 1e-9
decay = 4 * np.pi * s_bar * np.sqrt(2 * sc.m_e) / sc.h
low, high = [(BARRIER + x * VOLT / 2) * sc.e for x in (-1, 1)]
current = sc.e / (2 * np.pi * sc.h * s_bar**2) * (
    low * np.exp(-decay * np.sqrt(low)) - high * np.exp(-decay * np.sqrt(high)))
leak_time = abs(sigma) * 1e-2 / current

print(f"voltage {VOLT:.1f} V, front-plane gap {GAP:.2f} nm")
print(f"lattice constant {LATTICE:.3f} nm, layer spacing {SPACING:.3f} nm")
print(f"cell side {SIDE:.4f} nm, area {AREA:.4f} nm^2")
print(f"Gaussian width 1/eta {1 / ETA:.3f} nm, KE {KE:.5f} V nm")
print("ions: x, y, height above left front plane (nm), charge (e)")
for ion in IONS:
    print("  %.2f  %.2f  %.2f  %+.1f" % tuple(ion))
print(f"ion dipole {ion_dipole:.4f} e nm")
print(f"image sum {direct:.6f} eV, slab kernel {by_kernel:.6f} eV")
print(f"random charges: U3-U2 {u3 - u2:.7f} eV")
print(f"  formula for U3-U2 {shift_formula:.7f} eV")
print(f"THIN: 1 layer each, back gap {back:.1f} nm, L {len_thin:.2f} nm")
print(f"  outer potential jump of slab {jump:.5f} V")
print(f"  response width w {width:.4f} nm, L-w {len_thin - width:.4f} nm")
print(f"  right charge, slab reference {thin_ref:.6f} e")
for name, (charge, d_true, d_formula) in thin.items():
    print(f"  {name}: right charge {charge:.6f} e")
    print(f"    D {d_true:.6f} V/nm, formula {d_formula:.6f} V/nm")
print(f"  excess without field {excess:.5f} e, plate {excess_plate:.5f} e")
print("JOINED METAL: layers, slab (e), field (e), difference (e)")
for layers, row in table.items():
    print("  %d  %.7f  %.7f  %+.2e" % ((layers,) + row))
print(f"4 layers: L {length:.3f} nm, |E| {VOLT / length:.5f} V/nm")
print(f"  |E| = {10 * VOLT / length:.3f} MV/cm")
print(f"  largest single-atom charge difference {atom_diff:.1e} e")
print(f"  W3-W2 {w3 - w2:.7f} eV, formula {constant:.7f} eV")
print(f"  work to move ion 5: slab {work2:.6f}, field {work3:.6f} eV")
print(f"  voltage from integrated field {recovered:.5f} V")
print(f"  right charge at 0 V {c_zero:.6f} e, at 2 V {c3:.6f} e")
print(f"  effective gap {d_eff:.4f} nm, -M_ion/d {-ion_dipole / d_eff:.6f} e")
print(f"  charge density at 2 V {sigma:.4f} uC/cm^2")
print(f"  part due to voltage {sigma_empty:.4f} uC/cm^2")
print(f"  shift 4 to 5 layers {table[5][1] - c3:+.1e} e")
print(f"  shift cutoff exponent 20 to 10 {cut_shift:+.1e} e")
print(f"NEGLECTED (rough: {TEMP:.0f} K, {BARRIER:.0f} eV, eps {EPS_EL:.0f})")
print(f"  voltage part if ions form layers {sigma_layers:.2f} uC/cm^2")
print(f"  voltage part times eps {EPS_EL * sigma_empty:.3f} uC/cm^2")
print(f"  thermal charge fluctuation, slab reference {fluct:.4f} e")
print(f"  Thomas-Fermi length {tf_length:.4f} nm")
print(f"  voltage over front-plane gap {10 * VOLT / GAP:.2f} MV/cm")
print(f"  tunnel current (Simmons, no image forces) {current * 1e-4:.1e} A/cm^2")
print(f"  total right charge over this current {leak_time:.1e} s")
print("success")
```

It prints:

```
voltage 2.0 V, front-plane gap 2.40 nm
lattice constant 0.408 nm, layer spacing 0.204 nm
cell side 0.8655 nm, area 0.7491 nm^2
Gaussian width 1/eta 0.050 nm, KE 1.43996 V nm
ions: x, y, height above left front plane (nm), charge (e)
  0.20  0.22  0.45  -0.8
  0.64  0.66  0.55  +0.8
  0.25  0.18  0.98  +0.8
  0.62  0.70  1.02  -0.8
  0.18  0.24  1.50  -0.8
  0.68  0.62  1.42  +0.8
  0.22  0.20  1.86  +0.8
  0.66  0.64  1.98  -0.8
ion dipole -0.1120 e nm
image sum 13.703049 eV, slab kernel 13.703049 eV
random charges: U3-U2 -1.3158493 eV
  formula for U3-U2 -1.3158493 eV
THIN: 1 layer each, back gap 2.0 nm, L 4.40 nm
  outer potential jump of slab 1.93749 V
  response width w 2.3681 nm, L-w 2.0319 nm
  right charge, slab reference 0.080086 e
  field: right charge 0.078830 e
    D -0.030763 V/nm, formula -0.030763 V/nm
  no field: right charge 0.119036 e
    D 0.953550 V/nm, formula 0.953550 V/nm
  excess without field 0.03895 e, plate 0.03947 e
JOINED METAL: layers, slab (e), field (e), difference (e)
  1  0.0800862  0.0686653  -1.14e-02
  2  0.0801672  0.0799458  -2.21e-04
  3  0.0801672  0.0801893  +2.21e-05
  4  0.0801672  0.0801693  +2.06e-06
  5  0.0801672  0.0801673  +5.85e-08
4 layers: L 3.828 nm, |E| 0.52247 V/nm
  |E| = 5.225 MV/cm
  largest single-atom charge difference 3.4e-07 e
  W3-W2 0.0216286 eV, formula 0.0216286 eV
  work to move ion 5: slab -0.631740, field -0.631740 eV
  voltage from integrated field 2.00006 V
  right charge at 0 V 0.046094 e, at 2 V 0.080169 e
  effective gap 2.4298 nm, -M_ion/d 0.046095 e
  charge density at 2 V 1.7147 uC/cm^2
  part due to voltage 0.7288 uC/cm^2
  shift 4 to 5 layers -2.0e-06 e
  shift cutoff exponent 20 to 10 +1.7e-07 e
NEGLECTED (rough: 300 K, 4 eV, eps 2)
  voltage part if ions form layers 2.04 uC/cm^2
  voltage part times eps 1.458 uC/cm^2
  thermal charge fluctuation, slab reference 0.0210 e
  Thomas-Fermi length 0.0588 nm
  voltage over front-plane gap 8.33 MV/cm
  tunnel current (Simmons, no image forces) 4.6e-09 A/cm^2
  total right charge over this current 3.8e+02 s
success
```
